# Spin-dependent neutron reflection and critical wavevectors of a magnetised film: test program

```python
"""
Result under test: a film magnetised in its plane, parallel to the neutron
polarisation, reflects the two spin states as two scalar media with
    rho(+/-) = rho_n +/- rho_m,   rho_m = m |mu_n| mu0 M / (2 pi hbar^2),
and a thick film has the critical wavevectors Qc(+/-) = sqrt(16 pi rho(+/-)).
Spin + means neutron spin (not moment) along M.  Q = 2 k, where k is the normal
wavevector outside.  rho: scattering length density (SLD), nm^-2; M: A/m;
d: film thickness, nm.  Depth is z; field and polarisation lie along y.
The reference solver propagates the full two-component Schroedinger equation.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import ndtr

NM = 1e-9
HBAR, MASS, MU0 = const.hbar, const.m_n, const.mu_0
MU_N = const.physical_constants["neutron mag. mom."][0]   # negative, J/T
NEV = 1e-9 * const.e
RED = 2 * MASS / HBAR**2 * NM**2        # energy in J -> wavevector^2 in nm^-2
FERMI = 2 * np.pi * HBAR**2 / MASS / NM**2   # SLD in nm^-2 -> energy in J
ONE = np.eye(2, dtype=complex)
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def wave_matrix(energy, rho, field):
    """Normal wavevector as a 2x2 spin matrix in a uniform medium."""
    field = np.asarray(field, dtype=float)
    size = np.linalg.norm(field)
    axis = field / size if size > 0 else np.array([0.0, 1.0, 0.0])
    spin_op = np.tensordot(axis, PAULI, axes=1)
    total = np.zeros((2, 2), dtype=complex)
    for s in (1, -1):
        potential = FERMI * rho - MU_N * s * size
        root = np.sqrt(complex(RED * (energy - potential)))
        if root.imag < 0:
            root = -root
        total += root * (ONE + s * spin_op) / 2
    return total


def solve_spinor(k, s, layers, backing, b0):
    """Non-flip and flip reflectivity; layers hold (d, rho, field)."""
    energy = k**2 / RED - MU_N * s * b0
    state = np.vstack([ONE, 1j * wave_matrix(energy, *backing)])
    for d, rho, field in reversed(layers):
        km = wave_matrix(energy, rho, field)
        generator = np.block([[0 * ONE, ONE], [-km @ km, 0 * ONE]])
        state = expm(-generator * d) @ state
    k_out = wave_matrix(energy, 0.0, (0, b0, 0))
    slope = np.linalg.solve(1j * k_out, state[2:])
    incident, reflected = (state[:2] + slope) / 2, (state[:2] - slope) / 2
    r = reflected @ np.linalg.inv(incident)
    same = np.array([1, 1j * s]) / np.sqrt(2)
    other = np.array([1, -1j * s]) / np.sqrt(2)
    k_other = (other.conj() @ k_out @ other).real
    keep = abs(same.conj() @ r @ same)**2
    flip = abs(other.conj() @ r @ same)**2 * k_other / k
    return keep, flip


def k_inside(k, rho):
    return np.sqrt(k**2 - 4 * np.pi * rho + 0j)


def r_step(k, rho):
    return (k - k_inside(k, rho)) / (k + k_inside(k, rho))


def r_film(k, rho, rho_back, d):
    k1, k2 = k_inside(k, rho), k_inside(k, rho_back)
    r01, r12 = (k - k1) / (k + k1), (k1 - k2) / (k1 + k2)
    phase = np.exp(2j * k1 * d)
    return (r01 + r12 * phase) / (1 + r01 * r12 * phase)


def plateau_end(reflectivity, low=0.03, high=0.6):
    """Q at which total reflection ends, by bisection."""
    assert reflectivity(low) > 1 - 1e-6 > reflectivity(high)
    for _ in range(50):
        middle = (low + high) / 2
        if reflectivity(middle) > 1 - 1e-6:
            low = middle
        else:
            high = middle
    return (low + high) / 2


# ---- inputs: rough values for an iron film on MgO ----
rho_n, rho_mgo, rho_low = 8.0e-4, 6.0e-4, 2.0e-4
M, d_film, b0, wavelength = 1.7e6, 100.0, 0.5, 0.5
b_jump = MU0 * M
rho_m = MASS * abs(MU_N) * MU0 * M / (2 * np.pi * HBAR**2) * NM**2
rho_spin = {1: rho_n + rho_m, -1: rho_n - rho_m}
qc = {s: np.sqrt(16 * np.pi * rho_spin[s]) for s in (1, -1)}
film_field, out_field = (0, b0 + b_jump, 0), (0, b0, 0)

# ---- nuclear potential: scattering length of a weak repulsive potential ----
strength = 1e-3
radial = solve_ivp(lambda r, u: [u[1], strength * np.exp(-r * r) * u[0]],
                   (0, 8), [0, 1], method="DOP853", rtol=1e-12, atol=1e-14)
length_exact = 8 - radial.y[0, -1] / radial.y[1, -1]
length_born = quad(lambda r: strength * np.exp(-r * r) * r * r, 0, 8)[0]
# the next Born order is smaller by a factor of the order of the strength
assert abs(length_born / length_exact - 1) < 2 * strength

# ---- averaging: band edge of discrete atomic planes against uniform SLD ----
plane_gap = 0.2


def edge_condition(k):
    c, s = np.cos(k * plane_gap), np.sin(k * plane_gap)
    free = np.array([[c, s / k], [-k * s, c]])
    kick = np.array([[1, 0], [4 * np.pi * rho_n * plane_gap, 1]])
    return np.trace(free @ kick) - 2


k_uniform = np.sqrt(4 * np.pi * rho_n)
k_planes = brentq(edge_condition, 0.5 * k_uniform, 1.5 * k_uniform, xtol=1e-14)
grain_shift = k_planes / k_uniform - 1
assert abs(grain_shift) < 1e-3

# ---- field of a magnetised strip from its bound currents, units mu0 M ----
width = 1e4                              # strip width over thickness


def in_plane_field(z):
    total = 0.0
    for z_sheet, current in ((0.5, -1), (-0.5, 1)):
        h = z - z_sheet
        total += current * quad(lambda x: h / (x * x + h * h) / (2 * np.pi),
                                -width / 2, width / 2,
                                points=[-100, -10, -1, 1, 10, 100],
                                limit=400)[0]
    return total


field_inside, field_outside = in_plane_field(0.0), in_plane_field(1.5)
half = width / 2
field_normal = 2 * quad(lambda z: half / (half**2 + z * z) / (2 * np.pi),
                        -0.5, 0.5)[0]
assert abs(field_inside - 1) < 1e-3
assert abs(field_outside) < 1e-3 and abs(field_normal) < 1e-3

# ---- critical wavevectors of the thick film from the spinor equation ----
thick = (rho_n, film_field)
found = {s: plateau_end(lambda q: solve_spinor(q / 2, s, [], thick, b0)[0])
         for s in (1, -1)}
for s in (1, -1):
    assert abs(found[s] / qc[s] - 1) < 1e-6
M_back = ((found[1]**2 - found[-1]**2) / (32 * np.pi) / NM**2
          * 2 * np.pi * HBAR**2 / (MASS * abs(MU_N) * MU0))
assert abs(M_back / M - 1) < 1e-5

# a weaker nuclear SLD than magnetic SLD leaves spin - without an edge
for q in (0.005, 0.02, 0.05):
    assert solve_spinor(q / 2, -1, [], (3e-4, (0, b_jump, 0)), 0.0)[0] < 0.95

# ---- film on a backing: scalar formula against the spinor equation ----
for rho_back in (rho_mgo, rho_low):
    for d in (20.0, d_film):
        for s in (1, -1):
            for q in (0.06, 0.11, 0.15, 0.2, 0.24, 0.3, 0.5):
                keep, flip = solve_spinor(q / 2, s, [(d, rho_n, film_field)],
                                          (rho_back, out_field), b0)
                formula = abs(r_film(q / 2, rho_spin[s], rho_back, d))**2
                assert abs(keep - formula) < 1e-8 and abs(flip) < 1e-12

# exact total reflection of a finite film ends at the edge of its backing
q_mgo, q_low = np.sqrt(16 * np.pi * np.array([rho_mgo, rho_low]))
thin = [(20.0, rho_n, film_field)]
plateau = {s: plateau_end(lambda q: solve_spinor(
    q / 2, s, thin, (rho_mgo, out_field), b0)[0]) for s in (1, -1)}
for s in (1, -1):
    assert abs(plateau[s] / q_mgo - 1) < 1e-6

# ---- tunnelling of spin + through the film into MgO ----
q_tun = 0.22
k = q_tun / 2
kappa = np.sqrt(4 * np.pi * rho_spin[1] - k**2)
ks = k_inside(k, rho_mgo).real
leak, leak_law = {}, {}
for d in (20.0, 50.0, 100.0):
    leak[d] = 1 - solve_spinor(k, 1, [(d, rho_n, film_field)],
                               (rho_mgo, out_field), b0)[0]
    decay = np.exp(-2 * kappa * d)
    leak_law[d] = (16 * k * ks * kappa**2 * decay
                   / ((k**2 + kappa**2) * (ks**2 + kappa**2)))
    if d >= 50:      # the law drops terms of relative size 2 exp(-2 kappa d)
        assert abs(leak[d] / leak_law[d] - 1) < 2.5 * decay + 1e-5

# ---- magnetisation tilted in the plane: spin flip appears ----
q_mid = 0.20
rp, rm = r_step(q_mid / 2, rho_spin[1]), r_step(q_mid / 2, rho_spin[-1])
flip_tilt = {}
for angle in (5, 30):
    phi = np.radians(angle)
    tilted = (b_jump * np.sin(phi), b_jump * np.cos(phi), 0)
    keep, flip = solve_spinor(q_mid / 2, 1, [], (rho_n, tilted), 0.0)
    assert abs(flip - np.sin(phi)**2 * abs(rp - rm)**2 / 4) < 1e-10
    assert abs(keep - abs((rp + rm + np.cos(phi) * (rp - rm)) / 2)**2) < 1e-10
    flip_tilt[angle] = flip

# ---- sizes of the other neglected effects ----
atoms, sigma_abs, lam_abs = 85.0, 2.6, 0.18       # nm^-3, barn, nm (rough)
rho_abs = atoms * sigma_abs * 1e-10 / (2 * lam_abs)
q_abs = 0.9 * qc[1]
loss = 1 - solve_spinor(q_abs / 2, 1, [], (rho_n - 1j * rho_abs, film_field),
                        b0)[0]
loss_step = 1 - abs(r_step(q_abs / 2, rho_spin[1] - 1j * rho_abs))**2
assert 0 < loss < 0.01 and abs(loss - loss_step) < 1e-9

rough, slices, q_rough = 0.5, 40, 0.5
step = 8 * rough / slices
depths = -4 * rough + step * (np.arange(slices) + 0.5)
graded = [(step, rho_n * ndtr(z / rough), (0, b0 + b_jump * ndtr(z / rough), 0))
          for z in depths]
sharp_R = solve_spinor(q_rough / 2, 1, [], thick, b0)[0]
rough_R = solve_spinor(q_rough / 2, 1, graded, thick, b0)[0]
assert rough_R < sharp_R
for s in (1, -1):    # a graded surface leaves the edge where it was
    edge = plateau_end(lambda q: solve_spinor(q / 2, s, graded, thick, b0)[0])
    assert abs(edge / qc[s] - 1) < 1e-6

polarisation, resolution = 0.98, 0.03
R_plus, R_minus = abs(rp)**2, abs(rm)**2
R_minus_seen = ((1 + polarisation) * R_minus + (1 - polarisation) * R_plus) / 2

# ---- printed numbers ----
U = 1e4
print("SLD is in 1e-4 nm^-2; Q in nm^-1 unless stated")
print(f"nuclear SLD of film, MgO, model backing: {rho_n*U:.2f} {rho_mgo*U:.2f} "
      f"{rho_low*U:.2f}")
print(f"magnetisation: {M/1e3:.0f} kA/m; mu0 M: {b_jump:.4f} T")
print(f"applied field in solver: {b0:.2f} T; film thickness: {d_film:.0f} nm")
print(f"neutron moment: {MU_N:.5e} J/T = {MU_N/NEV:.3f} neV/T")
print(f"nuclear potential: {FERMI*rho_n/NEV:.2f} neV")
print(f"magnetic potential: {abs(MU_N)*b_jump/NEV:.2f} neV")
print(f"potential spin +, spin -: {FERMI*rho_spin[1]/NEV:.2f} "
      f"{FERMI*rho_spin[-1]/NEV:.2f} neV")
print(f"magnetic SLD: {rho_m*U:.4f}; per 1000 kA/m: {rho_m/M*1e6*U:.4f}")
print(f"SLD spin +, spin -: {rho_spin[1]*U:.4f} {rho_spin[-1]*U:.4f}")
for s, name in ((1, "+"), (-1, "-")):
    print(f"spin {name}: kc = {qc[s]/2:.5f} nm^-1, Qc = {qc[s]:.5f} nm^-1 "
          f"= {qc[s]/10:.6f} 1/Angstrom")
    print(f"spin {name}: Qc from spinor equation = {found[s]:.5f} nm^-1")
    angle = np.degrees(np.arcsin(qc[s] * wavelength / (4 * np.pi)))
    print(f"spin {name}: critical angle at {wavelength} nm = {angle:.4f} deg")
print(f"Qc without magnetisation: {np.sqrt(16*np.pi*rho_n):.5f} nm^-1")
print(f"M recovered from the two found edges: {M_back/1e3:.2f} kA/m")
print(f"edge of MgO, of model backing: {q_mgo:.5f} {q_low:.5f} nm^-1")
print(f"plateau end, 20 nm film on MgO, spin +, -: {plateau[1]:.5f} "
      f"{plateau[-1]:.5f} nm^-1")
print("R+ and R-: thick film | 100 nm on MgO | 100 nm on model backing")
for q in (0.11, 0.15, 0.20, 0.30):
    row = [abs(r_step(q / 2, rho_spin[s]))**2 for s in (1, -1)]
    for rho_back in (rho_mgo, rho_low):
        row += [abs(r_film(q / 2, rho_spin[s], rho_back, d_film))**2
                for s in (1, -1)]
    print(f"Q={q:.2f}: {row[0]:.4f} {row[1]:.4f} | {row[2]:.4f} {row[3]:.4f} "
          f"| {row[4]:.4f} {row[5]:.4f}")
print(f"tunnelling, spin +, Q={q_tun}: kappa = {kappa:.5f} nm^-1, "
      f"1/(2 kappa) = {1/(2*kappa):.2f} nm")
for d in leak:
    print(f"1-R on MgO, d={d:.0f} nm: solver {leak[d]:.3e}, law {leak_law[d]:.3e}")
print("sizes of neglected effects (rough inputs):")
print(f"absorption inputs: {atoms:.0f} nm^-3, {sigma_abs} barn at {lam_abs} nm")
print(f"absorptive SLD: {rho_abs*U:.2e}; 1-R at Q={q_abs:.4f}: {loss:.2e}")
print(f"roughness {rough} nm: R+ at Q={q_rough} falls by "
      f"{100*(1-rough_R/sharp_R):.2f} %")
print(f"resolution {100*resolution:.0f} %: width at Qc+ {resolution*qc[1]:.4f}, "
      f"edge gap {qc[1]-qc[-1]:.4f} nm^-1")
print(f"polarisation {polarisation}: thick-film R- at Q={q_mid:.2f} "
      f"{R_minus:.4f} seen as {R_minus_seen:.4f}")
for angle in flip_tilt:
    print(f"tilt {angle} deg: thick-film spin-flip R at Q={q_mid:.2f}: "
          f"{flip_tilt[angle]:.5f}")
print(f"strip width/thickness {width:.0f}: missing in-plane field fraction "
      f"{1-field_inside:.1e}")
print(f"same strip, M normal: B/(mu0 M) inside = {field_normal:.1e}")
print(f"atomic planes {plane_gap} nm apart: relative edge shift {grain_shift:.1e}")
print("checks complete")
```

Output:

```
SLD is in 1e-4 nm^-2; Q in nm^-1 unless stated
nuclear SLD of film, MgO, model backing: 8.00 6.00 2.00
magnetisation: 1700 kA/m; mu0 M: 2.1363 T
applied field in solver: 0.50 T; film thickness: 100 nm
neutron moment: -9.66237e-27 J/T = -60.308 neV/T
nuclear potential: 208.31 neV
magnetic potential: 128.83 neV
potential spin +, spin -: 337.15 79.48 neV
magnetic SLD: 4.9477; per 1000 kA/m: 2.9104
SLD spin +, spin -: 12.9477 3.0523
spin +: kc = 0.12756 nm^-1, Qc = 0.25511 nm^-1 = 0.025511 1/Angstrom
spin +: Qc from spinor equation = 0.25511 nm^-1
spin +: critical angle at 0.5 nm = 0.5816 deg
spin -: kc = 0.06193 nm^-1, Qc = 0.12386 nm^-1 = 0.012386 1/Angstrom
spin -: Qc from spinor equation = 0.12386 nm^-1
spin -: critical angle at 0.5 nm = 0.2824 deg
Qc without magnetisation: 0.20053 nm^-1
M recovered from the two found edges: 1700.00 kA/m
edge of MgO, of model backing: 0.17366 0.10027 nm^-1
plateau end, 20 nm film on MgO, spin +, -: 0.17366 0.17366 nm^-1
R+ and R-: thick film | 100 nm on MgO | 100 nm on model backing
Q=0.11: 1.0000 1.0000 | 1.0000 1.0000 | 1.0000 0.9894
Q=0.15: 1.0000 0.0777 | 1.0000 1.0000 | 1.0000 0.1342
Q=0.20: 1.0000 0.0145 | 1.0000 0.0117 | 1.0000 0.0282
Q=0.30: 0.0964 0.0022 | 0.2428 0.0022 | 0.2977 0.0034
tunnelling, spin +, Q=0.22: kappa = 0.06458 nm^-1, 1/(2 kappa) = 7.74 nm
1-R on MgO, d=20 nm: solver 2.324e-01, law 2.636e-01
1-R on MgO, d=50 nm: solver 5.456e-03, law 5.471e-03
1-R on MgO, d=100 nm: solver 8.578e-06, law 8.578e-06
sizes of neglected effects (rough inputs):
absorption inputs: 85 nm^-3, 2.6 barn at 0.18 nm
absorptive SLD: 6.14e-04; 1-R at Q=0.2296: 1.96e-04
roughness 0.5 nm: R+ at Q=0.5 falls by 5.25 %
resolution 3 %: width at Qc+ 0.0077, edge gap 0.1312 nm^-1
polarisation 0.98: thick-film R- at Q=0.20 0.0145 seen as 0.0243
tilt 5 deg: thick-film spin-flip R at Q=0.20: 0.00182
tilt 30 deg: thick-film spin-flip R at Q=0.20: 0.05996
strip width/thickness 10000: missing in-plane field fraction 6.4e-05
same strip, M normal: B/(mu0 M) inside = 6.4e-05
atomic planes 0.2 nm apart: relative edge shift -1.7e-05
checks complete
```
